# Mixed kinetic and diffusion control of an isolated hemispherical nucleus: a numerical check

```python
"""
Growth of one hemispherical metal nucleus under mixed control.
Result under test, for a nucleus that starts from zero radius:
    r(t) = (D/k) * (sqrt(1 + 2 k^2 V dc t / D) - 1)
r radius, t time, D ion diffusivity, k first-order deposition rate constant,
V molar volume of the metal, dc = c_bulk - c_eq, where c_eq is the ion
concentration in equilibrium with the metal at the applied overpotential eta
(eta < 0 deposits metal). Scaled: rho = k r / D, tau = k^2 V dc t / D.
All internal quantities are in SI units.
"""
import numpy as np
import sympy as sp
from scipy.constants import R as GAS, physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded

FARADAY = physical_constants["Faraday constant"][0]

# Rough typical values for copper in an acid sulfate bath
T = 298.15            # K
z = 2                 # electrons per ion
c_bulk = 100.0        # mol/m^3
D = 6.0e-10           # m^2/s
V = 7.1e-6            # m^3/mol
i0 = 20.0             # A/m^2, exchange current density
alpha_c = 0.5         # cathodic transfer coefficient
eta_main = -0.280     # V
gamma = 1.5           # J/m^2, surface energy
kappa = 20.0          # S/m, bath conductivity
layer = 200e-6        # m, natural-convection layer
neighbour = 100e-6    # m, distance to one equal nucleus
t_end = 100.0         # s
f = FARADAY / (GAS * T)


def rate_constants(eta):
    """Forward constant (m/s) and backward rate (mol/m^2/s)."""
    forward = i0 / (z * FARADAY * c_bulk) * np.exp(-alpha_c * f * eta)
    backward = i0 / (z * FARADAY) * np.exp((z - alpha_c) * f * eta)
    return forward, backward


def driving(eta):
    return c_bulk * (1 - np.exp(z * f * eta))


def radius(t, eta, r_start=0.0):
    k = rate_constants(eta)[0]
    tau = k**2 * V * driving(eta) * t / D
    return D / k * (np.sqrt((1 + k * r_start / D)**2 + 2 * tau) - 1)


def current(r, eta):
    k = rate_constants(eta)[0]
    return 2*np.pi*z*FARADAY*k*driving(eta) * r**2 / (1 + k*r/D)


def balance(r, eta):
    """Flux and surface concentration from the two separate flux laws."""
    kf, kb = rate_constants(eta)
    matrix = np.array([[1.0, -kf], [r / D, 1.0]])
    return np.linalg.solve(matrix, np.array([-kb, c_bulk]))


def integrate_radius(times, eta, r_start=0.0):
    sol = solve_ivp(lambda t, y: [V * balance(y[0], eta)[0]],
                    (0.0, times[-1]), [r_start], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-18)
    assert sol.success
    return sol.y[0]


# Steady field outside a hemisphere, checked in Cartesian coordinates
x, y, h = sp.symbols("x y h", real=True)
rs, ks, Ds, cb, ce = sp.symbols("r k D c_b c_e", positive=True)
capture = rs**2 / (rs + Ds / ks)
field = cb - (cb - ce) * capture / sp.sqrt(x**2 + y**2 + h**2)
assert sp.simplify(sum(sp.diff(field, q, 2) for q in (x, y, h))) == 0
assert sp.simplify(sp.diff(field, h).subs(h, 0)) == 0
normal = [sp.Rational(n, 13) for n in (3, 4, 12)]
on_surface = {x: rs*normal[0], y: rs*normal[1], h: rs*normal[2]}
slope = sum(n * sp.diff(field, q) for n, q in zip(normal, (x, y, h)))
mismatch = (Ds * slope - ks * (field - ce)).subs(on_surface)
assert sp.simplify(mismatch) == 0

# Growth law against integration of the coupled flux balances
k = rate_constants(eta_main)[0]
dc = driving(eta_main)
length = D / k
t_unit = D / (k**2 * V * dc)
for eta, r_start in ((eta_main, 0.0), (-0.020, 0.0), (eta_main, length)):
    kk = rate_constants(eta)[0]
    unit = D / (kk**2 * V * driving(eta))
    times = unit * np.array([0.05, 0.5, 2.0, 10.0, 50.0])
    numeric = integrate_radius(times, eta, r_start)
    assert np.allclose(numeric, radius(times, eta, r_start),
                       rtol=1e-6, atol=0)

# Limits and local exponents from the integrated radius
step = 1e-3
centres = t_unit * np.array([1e-3, 0.3, 1.5, 8.0, 1e6])
times = np.sort(np.concatenate([centres*(1-step), centres,
                                centres*(1+step)]))
path = integrate_radius(times, eta_main).reshape(-1, 3)
log_width = np.log((1 + step) / (1 - step))
slopes = np.log(path[:, 2] / path[:, 0]) / log_width


def exponent(t):
    return 0.5 + 0.5 / np.sqrt(1 + 2 * t / t_unit)


assert np.allclose(slopes, exponent(centres), atol=1e-4, rtol=0)
assert abs(slopes[2] - 0.75) < 1e-4
assert abs(path[2, 1] / length - 1) < 1e-6
assert abs(path[0, 1] / (k * V * dc * centres[0]) - 1) < 1e-3
assert abs(path[-1, 1] / np.sqrt(2*D*V*dc*centres[-1]) - 1) < 2e-3


def balance_current(r):
    return 2*np.pi*r**2 * z*FARADAY * balance(r, eta_main)[0]


for row, power in ((0, 2.0), (-1, 0.5)):
    ratio = balance_current(path[row, 2]) / balance_current(path[row, 0])
    assert abs(np.log(ratio) / log_width - power) < 5e-3

# Charge passed against the charge held in the deposited volume
charge = quad(lambda t: current(radius(t, eta_main), eta_main),
              0, t_end, epsabs=0, epsrel=1e-9)[0]
r_end = radius(t_end, eta_main)
stored = z * FARADAY * (2*np.pi*r_end**3 / 3) / V
assert abs(charge / stored - 1) < 1e-7


def transient_radius(stefan, tau_end, cells=400, steps=2000):
    """Full diffusion problem with moving surface and displaced liquid.

    Lengths in D/k, stefan = V*dc. Shells of liquid keep their volume and
    move outward with the growing nucleus; the time step is implicit.
    """
    rho = 0.01
    edges = np.geomspace(rho, 1e4, cells + 1)
    shell_edge = (edges**3 - rho**3) / 3
    volume = np.diff(shell_edge)
    middle = 0.5 * (shell_edge[1:] + shell_edge[:-1])
    u = np.ones(cells)
    surface = 1 / (1 + rho)
    taus = np.geomspace(rho + rho**2 / 2, tau_end, steps + 1)
    for dtau in np.diff(taus):
        trial = rho + surface * dtau
        pos = np.cbrt(trial**3 + 3 * middle)
        link = 1 / (1 / pos[:-1] - 1 / pos[1:])
        wall = 1 / (1 / trial**2 + 1 / trial - 1 / pos[0])
        storage = volume * stefan / dtau
        band = np.zeros((3, cells))
        band[0, 1:] = -link
        band[2, :-1] = -link
        band[1] = storage
        band[1, :-1] += link
        band[1, 1:] += link
        band[1, 0] += wall
        u = solve_banded((1, 1), band, storage * u)
        new_surface = wall * u[0] / trial**2
        rho += 0.5 * (surface + new_surface) * dtau
        surface = new_surface
    return rho


tau_end = t_end / t_unit
rho_end = r_end / length
lag = transient_radius(V * dc, tau_end) / rho_end - 1
lag_small = transient_radius(V * dc / 16, tau_end) / rho_end - 1
assert 0 < lag < 0.03
# Error proportional to sqrt(V*dc) gives 4; higher orders shift it slightly
assert 3.5 < lag / lag_small < 4.6

# Sizes of neglected effects
reach = r_end**2 / (r_end + length)
r_small = 10e-9


def capillary_shift(r):
    return 2 * gamma * V / (z * FARADAY * r)


d = 1e-4 * r_small
energy_change = gamma * 2*np.pi * ((r_small+d)**2 - (r_small-d)**2)
moles_change = 2*np.pi/3 * ((r_small+d)**3 - (r_small-d)**3) / V
assert abs(energy_change / moles_change / (z*FARADAY)
           / capillary_shift(r_small) - 1) < 1e-6

I_end = current(r_end, eta_main)
ohmic = I_end / (2*np.pi * kappa * r_end)
ohmic_sum = quad(lambda s: I_end / (2*np.pi*kappa*r_end) * r_end
                 / (r_end + s)**2, 0, np.inf, epsabs=0)[0]
assert abs(ohmic_sum / ohmic - 1) < 1e-6
transport = z**2 * FARADAY * f * D * c_bulk / kappa

print("INPUTS (rough typical values, copper acid sulfate bath)")
print(f"temperature = {T:.2f} K; electrons per ion = {z}")
print(f"Cu(II) concentration = {c_bulk/1000:.2f} mol/L")
print(f"diffusivity = {D*1e4:.1e} cm2/s")
print(f"molar volume = {V*1e6:.1f} cm3/mol")
print(f"exchange current density = {i0/10:.1f} mA/cm2")
print(f"cathodic transfer coefficient = {alpha_c:.1f}")
print(f"overpotential = {eta_main*1e3:.0f} mV")
print("SCALES")
print(f"rate constant k = {k*100:.4f} cm/s")
print(f"c_eq/c_bulk = {np.exp(z*f*eta_main):.2e}")
print(f"V*dc = {V*dc:.3e} (no unit)")
print(f"initial growth speed k*V*dc = {k*V*dc*1e9:.1f} nm/s")
print(f"crossover length D/k = {length*1e6:.3f} um")
print(f"time unit D/(k^2 V dc) = {t_unit:.2f} s")
print(f"time when r = D/k, exponent 3/4 = {1.5*t_unit:.2f} s")
print(f"time when asymptotes meet = {2*t_unit:.2f} s")
print(f"  asymptotes there = {k*V*dc*2*t_unit*1e6:.3f} um")
print(f"  true radius there = {radius(2*t_unit, eta_main)*1e6:.3f} um")
k_weak = rate_constants(-0.200)[0]
print(f"D/k at -200 mV = {D/k_weak*1e6:.2f} um")
print("GROWTH: t(s) r(um) linear(um) root(um) exponent cs/cb")
for t in (0.1, 1.0, 10.0, 30.0, t_end):
    r = radius(t, eta_main)
    cs = balance(r, eta_main)[1]
    print(f"{t:6.1f} {r*1e6:8.4f} {k*V*dc*t*1e6:8.4f} "
          f"{np.sqrt(2*D*V*dc*t)*1e6:8.4f} {exponent(t):6.3f} "
          f"{cs/c_bulk:6.3f}")
print("CURRENT: t(s) total(nA) density(mA/cm2)")
for t in (1.0, 10.0, t_end):
    r = radius(t, eta_main)
    I = current(r, eta_main)
    print(f"{t:6.1f} {I*1e9:9.3f} {I/(2*np.pi*r**2)/10:8.1f}")
print(f"charge passed by {t_end:.0f} s = {charge*1e6:.2f} uC")
print("NEGLECTED EFFECTS (at 100 s unless a radius is given)")
print(f"radius excess, full moving-boundary solution = {lag*100:.2f} %")
print(f"same with V*dc 16 times smaller = {lag_small*100:.2f} %")
print(f"capture length a = {reach*1e6:.2f} um")
print(f"steady depletion by one equal nucleus at "
      f"{neighbour*1e6:.0f} um = {reach/neighbour*100:.1f} %")
print(f"steady depletion left at convection layer edge, "
      f"{layer*1e6:.0f} um = {reach/layer*100:.1f} %")
print(f"surface energy used = {gamma:.1f} J/m2")
print(f"capillary shift at r = 10 nm = "
      f"{capillary_shift(r_small)*1e3:.1f} mV")
print(f"k factor if shift acts like lost overpotential = "
      f"{np.exp(-alpha_c*f*capillary_shift(r_small)):.2f}")
print(f"bath conductivity used = {kappa/100:.1f} S/cm")
print(f"ohmic drop for a bath of uniform composition = {ohmic*1e3:.2f} mV")
print(f"Cu(II) transport number, Nernst-Einstein (not the size of the migration effect) = {transport:.3f}")
print("every check passed")
```

Running it gives:

```
INPUTS (rough typical values, copper acid sulfate bath)
temperature = 298.15 K; electrons per ion = 2
Cu(II) concentration = 0.10 mol/L
diffusivity = 6.0e-06 cm2/s
molar volume = 7.1 cm3/mol
exchange current density = 2.0 mA/cm2
cathodic transfer coefficient = 0.5
overpotential = -280 mV
SCALES
rate constant k = 0.0241 cm/s
c_eq/c_bulk = 3.42e-10
V*dc = 7.100e-04 (no unit)
initial growth speed k*V*dc = 171.1 nm/s
crossover length D/k = 2.490 um
time unit D/(k^2 V dc) = 14.55 s
time when r = D/k, exponent 3/4 = 21.82 s
time when asymptotes meet = 29.10 s
  asymptotes there = 4.979 um
  true radius there = 3.077 um
D/k at -200 mV = 11.81 um
GROWTH: t(s) r(um) linear(um) root(um) exponent cs/cb
   0.1   0.0171   0.0171   0.2919  0.997  0.993
   1.0   0.1656   0.1711   0.9230  0.969  0.938
  10.0   1.3468   1.7111   2.9189  0.824  0.649
  30.0   3.1459   5.1334   5.0557  0.721  0.442
 100.0   7.0707  17.1115   9.2304  0.630  0.260
CURRENT: t(s) total(nA) density(mA/cm2)
   1.0     0.751    436.1
  10.0    34.397    301.8
 100.0   380.430    121.1
charge passed by 100 s = 20.12 uC
NEGLECTED EFFECTS (at 100 s unless a radius is given)
radius excess, full moving-boundary solution = 1.05 %
same with V*dc 16 times smaller = 0.26 %
capture length a = 5.23 um
steady depletion by one equal nucleus at 100 um = 5.2 %
steady depletion left at convection layer edge, 200 um = 2.6 %
surface energy used = 1.5 J/m2
capillary shift at r = 10 nm = 11.0 mV
k factor if shift acts like lost overpotential = 0.81
bath conductivity used = 0.2 S/cm
ohmic drop for a bath of uniform composition = 0.43 mV
Cu(II) transport number, Nernst-Einstein (not the size of the migration effect) = 0.045
every check passed
```
